# Critical field for local minima of the Berry-phase enthalpy on k-meshes: a numerical check

```python
# Result under test (Hartree units, e=1, electron charge -1). Two-band chain, lattice
# constant a, N k-points, dk=2pi/(N a), S_j=<u_j|u_j+1>, field E, g=E N a/(2 pi):
#   N F = sum <u|H|u> - g sum Im ln S_j      (discrete Berry-phase electric enthalpy)
# D_j direct gap, D0 its minimum, v=a sqrt(t1 t2), A=|<c|d_k v>| at the gap minimum.
# No local minimum exists for g>g_up (open tridiagonal problem D_j, -g/2);
# g_up = D0 + v dk + O(N^-2); on dense meshes the polarized minimum
# ends at g_c = g_up - 3 D0 (A dk)^2 + O(N^-3), which is inaccurate for small N;
# the soft mode sits at -Na/4; for t1=t2 the Zener probability per Bloch
# period is exp(-W/E) at small E; for t1!=t2 and nonzero dl a field-independent prefactor
# that depends on the field direction multiplies it.
import numpy as np
from scipy.linalg import cho_factor, cho_solve, eigh_tridiagonal, LinAlgError
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants as pc

a, pi = 6.0, np.pi
rng = np.random.default_rng(1)
FIELD_UNIT = pc['atomic unit of electric field'][0]
HARTREE_EV = pc['Hartree energy in eV'][0]

class Chain:
    def __init__(s, N, t1, t2, dl, tp=0.0, tau=a/2):
        s.N, s.tau = N, tau
        s.k = 2*pi*np.arange(N)/(N*a)
        h = -t1*np.exp(1j*s.k*tau) - t2*np.exp(1j*s.k*(tau-a))
        d0 = -2*tp*np.cos(s.k*a)
        s.H = np.zeros((N, 2, 2), complex)
        s.H[:, 0, 0], s.H[:, 1, 1] = d0-dl, d0+dl
        s.H[:, 0, 1], s.H[:, 1, 0] = h, h.conj()
        s.close = np.array([1, np.exp(-2j*pi*tau/a)])
        s.w, V = np.linalg.eigh(s.H)
        s.val, s.gap = V[:, :, 0].copy(), s.w[:, 1]-s.w[:, 0]
    def nxt(s, x):
        y = np.roll(x, -1, 0); y[-1] = y[-1]*s.close
        return y

dot = lambda x, y: np.sum(x.conj()*y, 1)
comp = lambda u: np.stack([-u[:, 1].conj(), u[:, 0].conj()], 1)
act = lambda m, x: np.einsum('jab,jb->ja', m.H, x)
tocomplex = lambda x: x[:len(x)//2] + 1j*x[len(x)//2:]
def move(u, z):
    y = u + z[:, None]*comp(u)
    return y/np.linalg.norm(y, axis=1)[:, None]
def noise(N, amp): return amp*(rng.normal(size=N)+1j*rng.normal(size=N))

def enthalpy(m, u, g, ref):
    """N F from the definition; link phases counted from the reference state."""
    ph = np.angle(dot(u, m.nxt(u))*dot(ref, m.nxt(ref)).conj())
    return np.sum(dot(u, act(m, u)).real) - g*np.sum(ph)

def link_t(m, u):
    c = comp(u); S = dot(u, m.nxt(u))
    p, q = dot(c, m.nxt(u))/S, dot(u, m.nxt(c))/S
    return p, q, dot(c, m.nxt(c))/S - p*q

def derivs(m, u, g, hess=True):
    """Derived gradient and Hessian in the coordinates (Re z, Im z)."""
    N, c = m.N, comp(u)
    p, q, t = link_t(m, u); qm = np.roll(q, 1)
    huc = dot(u, act(m, c))
    grad = np.concatenate([2*huc.real - g*(p.imag+qm.imag), -2*huc.imag - g*(qm.real-p.real)])
    if not hess: return grad
    Dt = (dot(c, act(m, c)) - dot(u, act(m, u))).real
    b = qm**2 - (p**2).conj()
    j = np.arange(N); n = (j+1) % N
    M = np.zeros((2*N, 2*N))
    M[j, n] = -g*t.imag; M[N+j, N+n] = -g*t.imag
    M[j, N+n] = -g*t.real; M[N+j, n] = g*t.real
    M[j, N+j] = g*b.real
    M = M + M.T
    M[j, j] = 2*Dt + g*b.imag; M[N+j, N+j] = 2*Dt - g*b.imag
    return grad, M

def fd_derivs(m, u, g, h=1e-4):
    n = 2*m.N; I = h*np.eye(n)
    f = lambda x: enthalpy(m, move(u, tocomplex(x)), g, u)
    gr = np.array([(f(I[i])-f(-I[i]))/(2*h) for i in range(n)])
    M = np.array([[(f(I[i]+I[l])-f(I[i]-I[l])-f(I[l]-I[i])+f(-I[i]-I[l]))/(4*h*h)
                   for l in range(n)] for i in range(n)])
    return gr, M

def newton_minimum(m, u, g):
    for _ in range(25):
        gr, M = derivs(m, u, g)
        try: cf = cho_factor(M)
        except (LinAlgError, ValueError): return None
        if np.max(abs(gr)) < 1e-11: return u
        u = move(u, tocomplex(-cho_solve(cf, gr)))
    return None

def follow(m, target):
    """Continue the local minimum from g=0 towards target; return the last g reached."""
    g, u, step = 0.0, m.val, 0.04
    for _ in range(400):
        if g >= target or step < 2e-8: break
        gn = min(g+step, target); un = newton_minimum(m, u, gn)
        if un is None: step /= 2
        else: g, u = gn, un
    return g, u

def upper(m):
    D = m.gap[1:]
    lam, vec = eigh_tridiagonal(np.zeros(len(D)), 0.5/np.sqrt(D[1:]*D[:-1]))
    y = np.concatenate([[0], abs(vec[:, -1])/np.sqrt(D)])
    return 1/lam[-1], y/np.linalg.norm(y)

# exact second-order expansion at a non-stationary state
m = Chain(8, 0.14, 0.06, 0.06, tp=0.03); u = move(m.val, noise(8, 0.15))
(g1, M1), (g2, M2) = derivs(m, u, 0.17), fd_derivs(m, u, 0.17)
assert np.max(abs(g1-g2)) < 1e-6 and np.max(abs(M1-M2)) < 1e-5

# isolated atoms: spectrum and barrier
Dat = 0.2
for N in (6, 8):
    m = Chain(N, 0, 0, Dat/2, tau=0.0); u0 = np.tile([1+0j, 0], (N, 1))
    ev = np.linalg.eigvalsh(fd_derivs(m, u0, 0.15)[1])/2
    ref = np.sort(np.repeat(Dat-0.15*np.sin(2*pi*np.arange(N)/N), 2))
    assert np.max(abs(ev-ref)) < 1e-6
    gat = follow(m, 0.5)[0]
    assert abs(gat - Dat/np.max(np.sin(2*pi*np.arange(N)/N))) < 1e-6
    print(f"atoms, gap {Dat} Ha, N={N}: g_c = {gat:.5f} Ha")
gb = 0.9*Dat
path = lambda s: (enthalpy(m, move(u0, np.sqrt(s/(1-s))*1j**np.arange(8)), gb, u0)/8 + Dat/2)
top = minimize_scalar(lambda s: -path(s), bounds=(0, 0.5), method='bounded', options={'xatol': 1e-10})
sstar = (1-np.sqrt(2*gb/Dat-1))/2
assert abs(top.x-sstar) < 1e-5
assert abs(path(0.3) - (Dat*0.3-gb*np.arctan(0.3/0.7))) < 1e-12
print(f"atoms, g = {gb:.3f} Ha: s* = {sstar:.5f}, barrier per cell = {-top.fun:.3e} Ha")

# no minimum above g_up: curvature of F itself along the constructed direction
for par in ((0.1, 0.1, 0.1), (0.14, 0.06, 0.06)):
    m = Chain(32, *par); gu, y = upper(m); g = 1.002*gu
    bound = np.sum(m.gap*y*y) - g*np.sum(y[1:]*y[:-1])
    for amp in (0.0, 0.05, 0.2):
        u = move(m.val, noise(32, amp)); t = link_t(m, u)[2]
        z = y*np.exp(1j*np.concatenate([[0], np.cumsum(pi/2-np.angle(t[:-1]))]))
        h = 1e-3; F0 = enthalpy(m, u, g, u)
        Q = sum(enthalpy(m, move(u, h*f*z), g, u)-F0 for f in (1, -1, 1j, -1j))/(4*h*h)
        assert bound < 0 and Q < bound + 1e-5 and Q < 0

# critical field versus mesh
t, dl = 0.1, 0.1
D0, v = 2*dl, a*t; A = v/D0
print(f"ionic chain: a = {a} bohr, t = {t} Ha, delta = {dl} Ha")
print(f"D0 = {D0:.3f} Ha = {D0*HARTREE_EV:.3f} eV, v = {v:.3f} Ha bohr, A = {A:.3f} bohr")
print(f"D'' = {4*v*v/D0:.3f} Ha bohr^2, crossover N = 4 pi v/(D0 a) = {4*pi*v/(D0*a):.3f}")
print("N, g_c, g_up, D0+v dk, g_up-3D0(A dk)^2 [Ha], E_c [a.u.], E_c N a/D0")
res = {}
for N in (8, 16, 32, 64, 128, 256):
    m = Chain(N, t, t, dl); gu = upper(m)[0]; gc, u = follow(m, 1.05*gu)
    assert gc <= gu and gu > D0
    res[N] = (m, gc, gu, u); dk = 2*pi/(N*a)
    print(f"{N:4d} {gc:.6f} {gu:.6f} {D0+v*dk:.6f} {gu-3*D0*(A*dk)**2:.6f} {gc*dk:.4e} {2*pi*gc/D0:.4f}")

def asymptotics(name, data, D0, v, A):
    dk = lambda N: 2*pi/(N*a)
    rich = lambda f: 2*f(256)-f(128)
    s_c = rich(lambda N: (data[N][1]-D0)/dk(N)); s_u = rich(lambda N: (data[N][2]-D0)/dk(N))
    c3 = rich(lambda N: (data[N][2]-data[N][1])/(D0*(A*dk(N))**2))
    assert abs(s_c/v-1) < 0.02 and abs(s_u/v-1) < 0.02 and abs(c3/3-1) < 0.06
    print(f"{name}: slopes {s_c:.4f} (g_c), {s_u:.4f} (g_up), v = {v:.4f} Ha bohr; coefficient {c3:.3f}")
asymptotics("ionic", res, D0, v, A)
rm = {}
for N in (128, 256):
    m = Chain(N, 0.14, 0.06, 0.06); gu = upper(m)[0]
    rm[N] = (m, follow(m, 1.05*gu)[0], gu)
Drm = 2*np.hypot(0.06, 0.08)
print(f"Rice-Mele t1=0.14 t2=0.06 delta=0.06 Ha: D0 = {Drm:.3f} Ha, A = {0.2*a/(2*Drm):.3f} bohr")
asymptotics("Rice-Mele", rm, Drm, a*np.sqrt(0.14*0.06), 0.2*a/(2*Drm))
E64 = res[64][1]*2*pi/(64*a)
print(f"N=64: E_c = {E64:.4e} a.u. = {E64*FIELD_UNIT:.3e} V/m; naive D0/(Na) = {D0/(64*a):.4e} a.u.")

# steepest descent below and above the critical field
m, gc = res[32][0], res[32][1]
for fac in (0.95, 1.05):
    u = move(m.val, noise(32, 0.01))
    for it in range(4000):
        u = move(u, tocomplex(-0.5*derivs(m, u, fac*gc, False)))
        weight = np.max(1-abs(dot(m.val, u))**2)
        if weight > 0.3: break
    if fac < 1: assert np.max(1-abs(dot(follow(m, fac*gc)[1], u))**2) < 1e-10
    else: assert weight > 0.3
    print(f"descent N=32, g = {fac} g_c: max conduction weight {weight:.4f} after {it+1} steps")

# indirect gap does not matter
m2 = Chain(32, t, t, dl, tp=0.06); gi = follow(m2, 0.3)[0]
indirect = m2.w[:, 1].min()-m2.w[:, 0].max()
assert indirect < 0.6*D0 and abs(gi-gc) < 1e-6
print(f"N=32, t' = 0.06 Ha: indirect gap {indirect:.4f} Ha, g_c = {gi:.6f} Ha")

# soft mode in real space and in k
m, gc, _, u = res[128]; N = 128; L = N*a
z = tocomplex(np.linalg.eigh(derivs(m, u, gc)[1])[1][:, 0])
ph = np.angle(dot(u, m.nxt(u))); Phi = ph.sum()
gauge = np.exp(-1j*(np.concatenate([[0], np.cumsum(ph)[:-1]]) - np.arange(N)*Phi/N))[:, None]
def circular_mean(x):
    tot = 0
    for s_, tau in enumerate((0, m.tau)):
        pos = a*np.arange(N)+tau
        tot += np.sum(abs(np.exp(1j*np.outer(pos, m.k)) @ x[:, s_])**2*np.exp(2j*pi*pos/L))
    return tot
cw, cz = circular_mean(gauge*u), circular_mean(gauge*z[:, None]*comp(u))
assert abs(cw/abs(cw)-np.exp(-1j*Phi/N)) < 1e-9
shift = np.angle(cz/cw)/(2*pi)
q2 = np.sum(abs(z)**2*(m.k-pi/a)**2); q2f = (2*pi/L)*D0/(4*v)
assert abs(shift+0.25) < 0.005 and abs(q2/q2f-1) < 0.1
print(f"soft mode N=128: displacement/L = {shift:.4f}, <q^2> = {q2:.4e}, formula {q2f:.4e} bohr^-2")

# linear response below the critical field
centre_shift = lambda m, u: -a/(2*pi)*np.angle(np.prod(dot(u, m.nxt(u)))*np.prod(dot(m.val, m.nxt(m.val))).conj())
d2 = lambda k: dl**2+4*t*t*np.cos(k*a/2)**2
alpha = 2*a/(2*pi)*quad(lambda k: (dl*t*a*np.sin(k*a/2)/(2*d2(k)))**2/(2*np.sqrt(d2(k))), 0, 2*pi/a)[0]
Es = 1e-4; al_mesh = -centre_shift(m, follow(m, Es*L/(2*pi))[1])/Es
assert abs(al_mesh/alpha-1) < 0.01
print(f"polarizability per cell: sum over states {alpha:.4f}, mesh N=128 {al_mesh:.4f} a.u.")

# fixed field
E0 = 0.004
print(f"E0 = {E0} a.u. = {E0*FIELD_UNIT:.3e} V/m, linear shift = {-alpha*E0:.5f} bohr")
for N in (16, 32, 48):
    m = Chain(N, t, t, dl); g = E0*N*a/(2*pi); gr, u = follow(m, g)
    assert gr == g
    print(f"N={N}: g = {g:.5f} Ha, centre shift = {centre_shift(m, u):.5f} bohr")
stable = [follow(Chain(N, t, t, dl), E0*N*a/(2*pi))[0] >= E0*N*a/(2*pi) for N in range(48, 62)]
nst = sum(stable); assert 0 < nst < 14 and all(stable[:nst])
Nmax = 47+nst; Nform = 2*pi/a*(D0+np.sqrt(D0**2+4*E0*v))/(2*E0)
assert abs(Nmax-Nform) < 2
print(f"largest stable N = {Nmax}; asymptote {Nform:.2f}; 2 pi D0/(E0 a) = {2*pi*D0/(E0*a):.2f}; naive {D0/(E0*a):.2f}")

# Zener probability: Dykhne exponent against time evolution over one Bloch period
kc = 2/a*np.arcsinh(dl/(2*t))
W = 2*quad(lambda x: 2*np.sqrt(max(dl**2-4*t*t*np.sinh(x*a/2)**2, 0)), 0, kc)[0]
print(f"kappa_c = {kc:.5f} 1/bohr, W = {W:.5f} a.u., Dirac value = {pi*D0**2/(4*v):.5f} a.u.")
Hk = lambda k: np.array([[-dl, -2*t*np.cos(k*a/2)], [-2*t*np.cos(k*a/2), dl]])
for E in (0.01, 0.006):
    psi0 = np.linalg.eigh(Hk(0))[1][:, 0].astype(complex)
    sol = solve_ivp(lambda s, y: -1j*(Hk(-E*s) @ y), (0, 2*pi/(a*E)), psi0,
                    method='DOP853', rtol=1e-10, atol=1e-12)
    P = abs(np.linalg.eigh(Hk(-2*pi/a))[1][:, 1] @ sol.y[:, -1])**2
    # tolerance: power-law nonadiabatic amplitude at the sweep ends shifts ln P by less than 0.05 here
    assert abs(np.log(P)+W/E) < 0.2
    print(f"E = {E} a.u.: ln P evolved = {np.log(P):.3f}, -W/E = {-W/E:.3f}")
print(f"P at E0 = {np.exp(-W/E0):.2e} per Bloch period of {2*pi/(a*E0):.1f} a.u.")
for N in (32, 128):
    Ec = res[N][1]*2*pi/(N*a)
    print(f"N={N}: ln P at E_c = {-W/Ec:.2f}, -D0 N a/(8v) = {-D0*N*a/(8*v):.2f}")
print("PASS")
```

Printed output:

```
atoms, gap 0.2 Ha, N=6: g_c = 0.23094 Ha
atoms, gap 0.2 Ha, N=8: g_c = 0.20000 Ha
atoms, g = 0.180 Ha: s* = 0.05279, barrier per cell = 5.366e-04 Ha
ionic chain: a = 6.0 bohr, t = 0.1 Ha, delta = 0.1 Ha
D0 = 0.200 Ha = 5.442 eV, v = 0.600 Ha bohr, A = 3.000 bohr
D'' = 7.200 Ha bohr^2, crossover N = 4 pi v/(D0 a) = 6.283
N, g_c, g_up, D0+v dk, g_up-3D0(A dk)^2 [Ha], E_c [a.u.], E_c N a/D0
   8 0.145332 0.275036 0.278540 0.182509 1.9024e-02 4.5657
  16 0.181164 0.238377 0.239270 0.215246 1.1857e-02 5.6914
  32 0.206447 0.219413 0.219635 0.213630 6.7560e-03 6.4857
  64 0.208106 0.209760 0.209817 0.208315 3.4051e-03 6.5378
 128 0.204533 0.204894 0.204909 0.204533 1.6733e-03 6.4256
 256 0.202361 0.202451 0.202454 0.202360 8.2778e-04 6.3573
ionic: slopes 0.6001 (g_c), 0.6000 (g_up), v = 0.6000 Ha bohr; coefficient 2.982
Rice-Mele t1=0.14 t2=0.06 delta=0.06 Ha: D0 = 0.200 Ha, A = 3.000 bohr
Rice-Mele: slopes 0.5497 (g_c), 0.5499 (g_up), v = 0.5499 Ha bohr; coefficient 2.988
N=64: E_c = 3.4051e-03 a.u. = 1.751e+09 V/m; naive D0/(Na) = 5.2083e-04 a.u.
descent N=32, g = 0.95 g_c: max conduction weight 0.0139 after 4000 steps
descent N=32, g = 1.05 g_c: max conduction weight 0.3182 after 238 steps
N=32, t' = 0.06 Ha: indirect gap 0.0836 Ha, g_c = 0.206447 Ha
soft mode N=128: displacement/L = -0.2500, <q^2> = 6.9918e-04, formula 6.8177e-04 bohr^-2
polarizability per cell: sum over states 17.8280, mesh N=128 17.8215 a.u.
E0 = 0.004 a.u. = 2.057e+09 V/m, linear shift = -0.07131 bohr
N=16: g = 0.06112 Ha, centre shift = -0.07072 bohr
N=32: g = 0.12223 Ha, centre shift = -0.07221 bohr
N=48: g = 0.18335 Ha, centre shift = -0.07253 bohr
largest stable N = 54; asymptote 55.33; 2 pi D0/(E0 a) = 52.36; naive 8.33
kappa_c = 0.16040 1/bohr, W = 0.05086 a.u., Dirac value = 0.05236 a.u.
E = 0.01 a.u.: ln P evolved = -5.100, -W/E = -5.086
E = 0.006 a.u.: ln P evolved = -8.432, -W/E = -8.477
P at E0 = 3.01e-06 per Bloch period of 261.8 a.u.
N=32: ln P at E_c = -7.53, -D0 N a/(8v) = -8.00
N=128: ln P at E_c = -30.39, -D0 N a/(8v) = -32.00
PASS
```
